# How Line Tension Limits the Growth of Ripples on Circular Islands: a program that tests the result

```python
"""
Result under test: a nearly circular one-layer island r = R + delta*cos(m*theta),
fed by quasistatic surface diffusion, has the amplitude growth rate
    (m-1)*V/R - Lam*m*(m^2-1)/R^3,   Lam = s*D*theta_eq*Gamma.
R, V      mean radius (nm) and its speed (nm/s); Q = V*R is the supply (nm^2/s)
D         adatom diffusivity (nm^2/s);  theta_eq  equilibrium adatom coverage
Gamma     capillary length Omega*gamma/kT (nm); Omega area per atom, gamma line tension
s         1: only the lower terrace exchanges atoms with the edge; 2: island top too
The reference side solves the diffusion field around the actual deformed edge.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

# ---- rough typical inputs for a silver-like (111) terrace ----
a = 0.29            # atom spacing, nm
gamma = 0.70        # line tension, eV/nm
nu = 1e12           # total hop attempt rate, 1/s
E_hop, E_form = 0.10, 0.65          # terrace hop barrier, adatom formation, eV
E_step = 0.15                       # extra barrier for stepping down, eV
E_edge_hop, E_edge_form = 0.30, 0.30  # edge adatom hop and formation, eV
E_des = 2.2                         # desorption energy, eV
eps6 = 0.01                         # sixfold modulation of line tension
T, F, L, R = 600.0, 0.01, 1000.0, 200.0  # K, monolayer/s, nm, nm
Omega = np.sqrt(3) / 2 * a**2
Q = F * L**2 / 2
V = Q / R


def material(temp):
    kT = constants.k / constants.e * temp
    diff = a**2 / 4 * nu * np.exp(-E_hop / kT)
    cov = np.exp(-E_form / kT)
    return kT, diff, cov, Omega * gamma / kT


kT, D, theta_eq, Gamma = material(T)
Lam1 = D * theta_eq * Gamma
Lam = 2 * Lam1
gap_in = a * np.exp(E_step / kT)
D_edge = a**2 / 2 * nu * np.exp(-E_edge_hop / kT)
M = D_edge * np.exp(-E_edge_form / kT) / a * Omega * Gamma


def derivative(f, fold):
    k = np.arange(len(f) // 2 + 1)
    k[-1] = 0
    return fold * np.fft.irfft(1j * k * np.fft.rfft(f), len(f))


def edge_speed(r, fold, supply, top=True, flux=0.0, cell=np.inf,
               gap_o=0.0, gap_i=0.0, mob=0.0, eps=0.0, harmonics=10):
    """Radial speed dr/dt on a deformed edge with fold-fold symmetry."""
    phi = 2 * np.pi * np.arange(len(r)) / len(r)
    r1 = derivative(r, fold)
    r2 = derivative(r1, fold)
    metric = np.sqrt(r**2 + r1**2)
    kappa = (r**2 + 2 * r1**2 - r * r2) / metric**3
    normal_angle = phi / fold - np.arctan(r1 / r)
    stiffness = 1 - 35 * eps * np.cos(6 * normal_angle)
    u_edge = theta_eq * (1 + Gamma * kappa * stiffness)
    r0 = r.mean()
    x = (r / r0)[:, None]
    n = fold * np.arange(harmonics + 1)
    cosine = np.cos(np.outer(phi, n / fold))
    sine = np.sin(np.outer(phi, n / fold))
    v_n = np.zeros_like(r)
    for side in ((1, -1) if top else (1,)):
        if side == 1:
            mirror = (r0 / cell)**(2 * n)
            radial = x**(-n) + mirror * x**n
            slope = n * (-x**(-n) + mirror * x**n) / (x * r0)
            known = supply / D * np.log(r / r0) - flux * r**2 / (4 * D)
            known_r = supply / (D * r) - flux * r / (2 * D)
            gap = gap_o
        else:
            radial, slope = x**n, n * x**n / (x * r0)
            known, known_r = -flux * r**2 / (4 * D), -flux * r / (2 * D)
            gap = gap_i
        values = radial * cosine
        normal = (r[:, None] * slope * cosine
                  + (r1 / r)[:, None] * n * radial * sine) / metric[:, None]
        known_n = known_r * r / metric
        matrix = values - side * gap * normal
        rhs = u_edge - known + side * gap * known_n
        coef = np.linalg.lstsq(matrix, rhs, rcond=None)[0]
        v_n += side * D * (known_n + normal @ coef)
    if mob:
        v_n += mob * derivative(derivative(kappa, fold) / metric, fold) / metric
    return v_n * metric / r


PHI = 2 * np.pi * np.arange(32) / 32


def solver_rate(m, radius=R, **effects):
    d = 1e-4 * radius
    plus = edge_speed(radius + d * np.cos(PHI), m, Q, **effects)
    minus = edge_speed(radius - d * np.cos(PHI), m, Q, **effects)
    return np.mean((plus - minus) * np.cos(PHI)) / d


def law(m, radius, lam):
    return (m - 1) * Q / radius**2 - lam * m * (m**2 - 1) / radius**3


def close(x, y, scale, tol=1e-5):
    assert abs(x - y) < tol * scale, (x, y, scale)


# ---- line energy: curvature, excess length, stiffness ----
def line_energy(r, fold, eps=0.0):
    r1 = derivative(r, fold)
    angle = PHI / fold - np.arctan(r1 / r)
    return 2 * np.pi * np.mean((1 + eps * np.cos(6 * angle)) * np.hypot(r, r1))


for m in (2, 3, 5):
    d = 0.2
    gain = (line_energy(R + (d + .01) * np.cos(PHI), m)
            - line_energy(R + (d - .01) * np.cos(PHI), m)) / 0.02
    kappa_1 = (m**2 - 1) * d / R**2
    work = 2 * np.pi * np.mean((1 / R + kappa_1 * np.cos(PHI))
                               * (R + d * np.cos(PHI)) * np.cos(PHI))
    close(gain, work, abs(work), 1e-3)
    same_area = np.sqrt(R**2 - d**2 / 2) + d * np.cos(PHI)
    excess = line_energy(same_area, m) - 2 * np.pi * R
    close(excess, np.pi * (m**2 - 1) * d**2 / (2 * R), excess, 1e-3)
gain = (line_energy(R + .01 * np.cos(PHI), 6, 0.01)
        - line_energy(R - .01 * np.cos(PHI), 6, 0.01)) / 0.02
close(gain, -35 * 0.01 * np.pi, abs(gain), 1e-3)

# ---- main law and its corrections against the deformed-edge solver ----
unit = V / R
for m in range(1, 8):
    tension = Lam1 * m * (m**2 - 1) / R**3
    close(solver_rate(m, top=False), law(m, R, Lam1), unit)
    close(solver_rate(m), law(m, R, Lam), unit)
    close(solver_rate(m, top=False, gap_o=50.0),
          law(m, R, Lam1) / (1 + m * 50.0 / R), unit)
    close(solver_rate(m, gap_i=50.0),
          (m - 1) * unit - tension * (1 + 1 / (1 + m * 50.0 / R)), unit)
    close(solver_rate(m, flux=F), law(m, R, Lam) - m * F, unit)
    q = (R / 400.0)**(2 * m)
    g = m * (1 - q) / (1 + q)
    expected = ((g - 1) * (Q / R**2 - F / 2) - F - (m - 1) * F / 2
                - Lam1 * (g + m) * (m**2 - 1) / R**3)
    close(solver_rate(m, flux=F, cell=400.0), expected, unit)
    close(solver_rate(m, mob=10 * M),
          law(m, R, Lam) - 10 * M * m**2 * (m**2 - 1) / R**4, unit)
circle = np.full(32, R)
forced = 2 * np.mean(edge_speed(circle, 6, Q, eps=eps6) * np.cos(PHI))
close(forced, 210 * eps6 * Lam / R**2, forced)
bent = R + 0.05 * R * np.cos(PHI)
close(np.mean(bent * edge_speed(bent, 3, Q)), Q, Q, 1e-6)

# ---- onset radii and fastest mode ----
onset = {m: Lam * m * (m + 1) / Q for m in range(2, 8)}
shape_onset = {m: Lam * m * (m**2 - 1) / (Q * (m - 2)) for m in (3, 4, 5)}
for m in (3, 4):
    root = brentq(lambda x: solver_rate(m, x), 20, 400)
    close(root, onset[m], root, 1e-4)
    root = brentq(lambda x: solver_rate(m, x) - Q / x**2, 20, 400)
    close(root, shape_onset[m], root, 1e-4)
fastest = np.sqrt((1 + V * R**2 / Lam) / 3)
peak = minimize_scalar(lambda m: -law(m, R, Lam), bounds=(1, 20), method="bounded")
close(peak.x, fastest, fastest, 1e-4)


# ---- nonlinear evolution against the integrated law ----
def growth_factor(m, r_a, r_b, lam):
    return (r_b / r_a)**(m - 1) * np.exp(
        -lam * m * (m**2 - 1) / Q * (1 / r_a - 1 / r_b))


def evolve(start, points=32, harmonics=10, kept=6):
    phi = 2 * np.pi * np.arange(points) / points
    waves = np.cos(np.outer(phi, np.arange(kept + 1)))
    weight = np.full(kept + 1, 2.0)
    weight[0] = 1.0

    def motion(t, c):
        speed = edge_speed(waves @ c, 3, Q, harmonics=harmonics)
        return weight * (waves.T @ speed) / points

    c0 = np.zeros(kept + 1)
    c0[:2] = 100.0, start
    t_end = (R**2 - 100.0**2) / (2 * Q)
    run = solve_ivp(motion, (0, t_end), c0, method="LSODA", rtol=1e-7, atol=1e-8)
    assert run.success
    return run.y[1, -1] / start


factor_law = growth_factor(3, 100.0, R, Lam)
factor_small = evolve(0.1)
factor_large = evolve(5.0)
factor_fine = evolve(5.0, points=48, harmonics=14, kept=9)
close(factor_small, factor_law, factor_law, 1e-3)
close(factor_large, factor_fine, factor_fine, 1e-3)


# ---- nucleation of rival islands at the cell rim ----
def nucleation(temp, radius):
    kt, diff, cov, cap = material(temp)
    rise = quad(lambda r: F * (L**2 - r**2) / (2 * diff * r), radius, L)[0]
    closed = F / diff * (L**2 / 2 * np.log(L / radius) - (L**2 - radius**2) / 4)
    close(rise, closed, closed, 1e-6)
    ratio = 1 + cap / radius + rise / cov
    drive = kt * np.log(ratio) / Omega
    top = minimize_scalar(lambda r: -(2 * np.pi * r * gamma - np.pi * r**2 * drive),
                          bounds=(0, 50), method="bounded")
    barrier = np.pi * gamma**2 / drive
    close(-top.fun, barrier, barrier, 1e-6)
    return ratio, barrier / kt


# ---- output ----
print(f"inputs: a = {a} nm, gamma = {gamma} eV/nm, hop attempts = {nu:.0e} 1/s")
print(f"energies: hop {E_hop}, adatom formation {E_form}, step-down {E_step} eV")
print(f"edge hop {E_edge_hop}, edge adatom formation {E_edge_form}, desorption {E_des} eV")
print(f"T = {T:.0f} K, flux = {F} monolayer/s, cell radius = {L:.0f} nm, R = {R:.0f} nm")
print(f"kT = {kT:.5f} eV, area per atom = {Omega:.5f} nm^2")
print(f"adatom diffusivity D = {D:.3e} nm^2/s")
print(f"equilibrium adatom coverage = {theta_eq:.3e}")
print(f"capillary length Gamma = {Gamma:.4f} nm, Gamma/R = {Gamma / R:.5f}")
print(f"line-tension coefficient: s=1 {Lam1:.4e}, s=2 {Lam:.4e} nm^3/s")
print(f"supply Q = {Q:.0f} nm^2/s, edge speed V = {V:.2f} nm/s, V/R = {unit:.4f} 1/s")
print(f"V R^2/Lam = {V * R**2 / Lam:.2f}, fastest mode (continuous m) = {fastest:.3f}")
full = dict(flux=F, cell=L, gap_o=a, gap_i=gap_in, mob=M)
print("rates in 1/s: m, driving, tension, net law, net with neglected effects")
for m in range(2, 8):
    drive = (m - 1) * unit
    print(f"  {m}  {drive:.4f}  {drive - law(m, R, Lam):.4f}  "
          f"{law(m, R, Lam):+.4f}  {solver_rate(m, **full):+.4f}")
print("onset radius (nm), m=2..7: " + ", ".join(f"{x:.1f}" for x in onset.values()))
print("onset for delta/R (nm), m=3..5: "
      + ", ".join(f"{x:.1f}" for x in shape_onset.values()))
print("thermal ripple at onset, factor to R, ripple at R without noise after onset:")
for m in (3, 4):
    ripple = np.sqrt(kT * onset[m] / (np.pi * gamma * (m**2 - 1)))
    factor = growth_factor(m, onset[m], R, Lam)
    print(f"  m={m}: {ripple:.3f} nm, {factor:.3f}, {ripple * factor:.3f} nm")
print(f"m=3 growth factor, R 100 to 200 nm: law {factor_law:.4f}")
print(f"  nonlinear, start 0.1 nm: {factor_small:.4f}; start 5 nm: {factor_large:.4f}")
print(f"  shift of the 5 nm case on a finer mesh: {factor_fine - factor_large:.1e}")
base = solver_rate(4)
print("change of the m=4 rate (1/s) by each effect alone:")
print(f"  deposition and finite cell: {solver_rate(4, flux=F, cell=L) - base:+.5f}")
print(f"  outer attachment length {a} nm: {solver_rate(4, gap_o=a) - base:+.5f}")
print(f"  step-down length {gap_in:.2f} nm: {solver_rate(4, gap_i=gap_in) - base:+.5f}")
print(f"  edge diffusion, M = {M:.3e} nm^4/s: {solver_rate(4, mob=M) - base:+.5f}")
print(f"  island top fully closed (s=1): {solver_rate(4, top=False) - base:+.5f}")
print(f"sixfold tension {100 * eps6:.0f} %: m=6 driven at {forced:.3f} nm/s")
print(f"diffusion time L^2/D = {L**2 / D:.2e} s, growth time R/V = {R / V:.2f} s")
x_des = np.sqrt(D / (nu * np.exp(-E_des / kT)))
print(f"diffusion length before desorption = {x_des:.1e} nm")
for temp in (550.0, 600.0, 650.0):
    _, d_t, c_t, g_t = material(temp)
    lam_t = 2 * d_t * c_t * g_t
    ratio, barrier = nucleation(temp, 25.0)
    print(f"{temp:.0f} K: Lam = {lam_t:.3e} nm^3/s, fastest m = "
          f"{np.sqrt((1 + V * R**2 / lam_t) / 3):.2f}")
    print(f"  rim supersaturation ratio at R=25 nm {ratio:.2f}, "
          f"nucleation barrier {barrier:.1f} kT")
print("no test failed")
```

Printed output:

```
inputs: a = 0.29 nm, gamma = 0.7 eV/nm, hop attempts = 1e+12 1/s
energies: hop 0.1, adatom formation 0.65, step-down 0.15 eV
edge hop 0.3, edge adatom formation 0.3, desorption 2.2 eV
T = 600 K, flux = 0.01 monolayer/s, cell radius = 1000 nm, R = 200 nm
kT = 0.05170 eV, area per atom = 0.07283 nm^2
adatom diffusivity D = 3.039e+09 nm^2/s
equilibrium adatom coverage = 3.469e-06
capillary length Gamma = 0.9861 nm, Gamma/R = 0.00493
line-tension coefficient: s=1 1.0397e+04, s=2 2.0794e+04 nm^3/s
supply Q = 5000 nm^2/s, edge speed V = 25.00 nm/s, V/R = 0.1250 1/s
V R^2/Lam = 48.09, fastest mode (continuous m) = 4.045
rates in 1/s: m, driving, tension, net law, net with neglected effects
  2  0.1250  0.0156  +0.1094  +0.0883
  3  0.2500  0.0624  +0.1876  +0.1555
  4  0.3750  0.1560  +0.2190  +0.1721
  5  0.5000  0.3119  +0.1881  +0.1207
  6  0.6250  0.5458  +0.0792  -0.0177
  7  0.7500  0.8734  -0.1234  -0.2630
onset radius (nm), m=2..7: 25.0, 49.9, 83.2, 124.8, 174.7, 232.9
onset for delta/R (nm), m=3..5: 99.8, 124.8, 166.4
thermal ripple at onset, factor to R, ripple at R without noise after onset:
  m=3: 0.383 nm, 3.580, 1.371 nm
  m=4: 0.361 nm, 2.410, 0.870 nm
m=3 growth factor, R 100 to 200 nm: law 2.4284
  nonlinear, start 0.1 nm: 2.4284; start 5 nm: 2.4072
  shift of the 5 nm case on a finer mesh: -6.7e-08
change of the m=4 rate (1/s) by each effect alone:
  deposition and finite cell: -0.04000
  outer attachment length 0.29 nm: -0.00171
  step-down length 5.28 nm: +0.00744
  edge diffusion, M = 9.502e+04 nm^4/s: -0.01425
  island top fully closed (s=1): +0.07798
sixfold tension 1 %: m=6 driven at 1.092 nm/s
diffusion time L^2/D = 3.29e-04 s, growth time R/V = 8.00 s
diffusion length before desorption = 9.6e+07 nm
550 K: Lam = 6.068e+03 nm^3/s, fastest m = 7.43
  rim supersaturation ratio at R=25 nm 6.70, nucleation barrier 26.2 kT
600 K: Lam = 2.079e+04 nm^3/s, fastest m = 4.05
  rim supersaturation ratio at R=25 nm 2.55, nucleation barrier 44.8 kT
650 K: Lam = 5.858e+04 nm^3/s, fastest m = 2.45
  rim supersaturation ratio at R=25 nm 1.53, nucleation barrier 83.8 kT
no test failed
```
